# Emmons gain-bandwidth limit of an avalanche multiplier

Close to breakdown, an avalanche multiplier responds to modulated light through a single slow pole, and the product of gain and bandwidth no longer depends on the gain. This page derives that product and its numerical factor $N(k)$ from the transport equations.

## Premises and conventions

- The multiplication layer fills $0<x<W$. Primary carriers drift towards $+x$ and secondary carriers towards $-x$, both at speed $v$.
- A primary carrier ionizes at the rate $\alpha$ per unit length, a secondary carrier at the rate $k\alpha$, with $0<k<1$. Both rates are constant in space and time. The case $k=1$ is reached as a limit.
- A primary current density $P(0)$ enters at $x=0$. No secondary current enters at $x=W$.
- The voltage across the layer is fixed. No absorber, load resistance or other delay is included.
- Time dependence is $e^{st}$ with $s=i\omega$. The bandwidth $f_3$ is the frequency at which $|M|$ has fallen to $M_0/\sqrt2$, where $M_0$ is the gain at zero frequency.

The current densities $P$ (primary) and $Q$ (secondary) flow in the same electrical direction, because both charge and velocity change sign between them. Each ionization creates one carrier of each type, so

$$\frac1v\frac{\partial P}{\partial t}+\frac{\partial P}{\partial x}=\alpha(P+kQ),\qquad \frac1v\frac{\partial Q}{\partial t}-\frac{\partial Q}{\partial x}=\alpha(P+kQ).$$

The sum of $P+Q$ and the displacement current is uniform in $x$. At fixed voltage the displacement current averages to zero over the layer. The terminal current density is therefore the average of $P+Q$, and the gain $M$ is this average divided by $P(0)$.

## Step 1: solve the transport equations

Let $\xi=x/W$, $a=\alpha W$, $z=sW/v$ and $P(0)=1$. Then

$$\frac{d}{d\xi}\begin{pmatrix}P\\Q\end{pmatrix}=A\begin{pmatrix}P\\Q\end{pmatrix},\qquad A=\begin{pmatrix}a-z&ka\\-a&z-ka\end{pmatrix}.$$

Define $u=(1-k)a/2$ and $b=(1+k)a/2$. The matrix $B=A-u$ has zero trace, and its square is $r^2$ times the unit matrix, with

$$r^2=(b-z)^2-ka^2=u^2-2bz+z^2.$$

Hence the transfer matrix across the layer is

$$T=e^{A}=e^{u}\left(\cosh r+B\,\frac{\sinh r}{r}\right).$$

Its lower right element is $T_{22}=e^uD(z)$, where

$$D(z)=\cosh r-(b-z)\frac{\sinh r}{r}.$$

The condition $Q(1)=0$ gives $Q(0)=-T_{21}/T_{22}$. With $\det T=e^{2u}$,

$$Q(0)=\frac{a\sinh r}{rD},\qquad P(1)=\frac{\det T}{T_{22}}=\frac{e^u}{D}.$$

Integrating the differential equation over the layer gives $\int_0^1(P,Q)^{\mathsf T}d\xi=A^{-1}\,[(P,Q)^{\mathsf T}]_0^1$. Since $\det A=z(2b-z)$, adding the two components yields

$$M(z)=\frac{(2u+z)(e^u-D)-(2u-z)\,a\,\dfrac{\sinh r}{r}}{z(2b-z)\,D}.$$

At $z=0$ this is understood as a limit.

## Step 2: static gain and breakdown

At $z=0$ the two transport equations add to $d(P+Q)/d\xi=0$. The total current is uniform and equals $P(1)$, so

$$M_0=\frac{e^u}{D(0)}=\frac{1-k}{e^{-(1-k)a}-k}.$$

The gain starts from 1 at $a=0$ and diverges at $a_b=\ln(1/k)/(1-k)$. This is breakdown, where $e^{-2u}=k$. All gains below refer to $a<a_b$.

## Step 3: the slow pole

The poles of $M$ are zeros of $D$. As $D(0)=e^u/M_0$ vanishes at breakdown, a zero of $D$ reaches the origin there. Its speed of approach follows from the slope $D'(0)$.

Let $g=b/u=(1+k)/(1-k)$. Differentiating $r^2$ gives $r'(0)=-g$, and then

$$D'(0)=\frac{\sinh u}{u}-g\sinh u+g^2\left(\cosh u-\frac{\sinh u}{u}\right).$$

At breakdown $D(0)=0$ means $\cosh u=g\sinh u$, which turns the slope into

$$D'(0)=(g^2-1)\left(g-\frac1u\right)\sinh u.$$

Now insert $g^2-1=4k/(1-k)^2$, $u=\tfrac12\ln(1/k)$ and $e^{-u}\sinh u=(1-k)/2$:

$$e^{-u}D'(0)=kN(k),\qquad N(k)=\frac{2}{1-k}\left[\frac{1+k}{1-k}-\frac{2}{\ln(1/k)}\right].$$

At breakdown $g=\coth u$, and $\coth u>1/u$ for $u>0$. So $N>0$, the zero is simple, and exactly one pole approaches the origin. To leading order in $1/M_0$ it lies at

$$s_1=-\frac{v}{W}\frac{D(0)}{D'(0)}=-\frac{1}{M_0\tau_1},\qquad \tau_1=\frac{NkW}{v}.$$

## Step 4: the frequency response

The product $MD$ is analytic in $z$: multiplying the solution by $T_{22}$ removes its only denominator. At $z=0$ it equals $e^u$, which stays finite and nonzero at breakdown.

Hold $\omega M_0\tau_1$ fixed and let $M_0\to\infty$ at fixed $k$. Then $z$ shrinks as $1/M_0$, and

$$D(z)=D(0)+zD'(0)+O(1/M_0^2).$$

The first two terms are of order $1/M_0$, so the remainder drops out of the ratio:

$$\frac{M(\omega)}{M_0}\to\frac{1}{1+i\omega M_0\tau_1},\qquad |M(\omega)|=\frac{M_0}{\sqrt{1+(\omega M_0\tau_1)^2}}.$$

The magnitude falls to $M_0/\sqrt2$ at $\omega M_0\tau_1=1$. This gives the gain-bandwidth limit

$$\boxed{M_0f_3=\frac{1}{2\pi\tau_1}=\frac{v}{2\pi N(k)\,kW}}$$

## Step 5: the factor N

For $k\to1$, put $k=e^{-2u}$ with small $u$. Then $\coth u-1/u\to u/3$ and $1-k\to2u$, so $N\to1/3$. For $k\to0$ the logarithm diverges and $N\to2$. The approach to 2 is logarithmic:

| $k$ | $N(k)$ |
|---|---|
| 1 (limit) | 1/3 |
| 0.1 | 0.786 |
| 0.01 | 1.18 |
| 0.001 | 1.43 |

At the smallest $k$ in the table, $N$ is still below $3/2$.

## Step 6: what happens at lower gain

The static gain formula can be written $e^{-2u}=k+(1-k)/M_0$. Replacing $e^{-2u}$ by $k$, as Step 3 does, requires $M_0\gg(1-k)/k$. The slow pole must also be slow compared with the transit time $W/v$, which requires $M_0Nk\gg1$. For small $k$ both conditions place the onset of the limit on the scale $M_0\sim1/k$.

The opposite regime follows by letting $k\to0$ at fixed gain. Then $D=e^{-(a/2-z)}$, which has no zero, so there is no pole at all. The equations integrate directly to

$$M=\left(1+\frac az\right)\frac{e^{a-z}-1}{a-z}-\frac az\,\frac{e^{a-2z}-1}{a-2z},\qquad M_0=e^a.$$

For large $a$ at fixed $z=i\omega W/v$,

$$\frac{M}{M_0}\to\frac{e^{-z}-e^{-2z}}{z},\qquad \frac{|M|}{M_0}\to\left|\frac{\sin(\omega W/2v)}{\omega W/2v}\right|.$$

The bandwidth is now $f_T=\eta v/(\pi W)$, where $\eta=$ 1.39 is the smallest positive root of $\sin\eta/\eta=1/\sqrt2$. It contains the transit time and no gain: the response is transit limited.

## Illustration: a 200 nm multiplier at 10 Gb/s

Consider a model of an InP multiplication layer with $W=$ 200 nm in a receiver for 10 Gb/s. Three parameters are assumed: the ionization ratio $k=$ 0.5, the carrier speed $v=$ 10⁵ m/s, and a required bandwidth of 0.7 times the bit rate, which is 7.00 GHz. The results belong to this model.

1. The transit time is $W/v=$ 2.00 ps.
2. The factor is $N(k)=$ 0.458, so $\tau_1=$ 0.458 ps.
3. The gain-bandwidth limit is $1/(2\pi\tau_1)=$ 347 GHz.
4. Setting $f_3$ in the limit formula to the required bandwidth gives $M_0=$ 49.6.

At this gain $M_0Nk=$ 11.4, so the slow pole's time constant is more than ten times the transit time. Solving $|M|=M_0/\sqrt2$ numerically with the full expression of Step 1 gives a bandwidth of 6.97 GHz, which agrees with the required value to within one part in twenty.